# Does the membrane under the metal spoil the half-emissivity optimum?

## The result and the assumption I am testing

A thin conducting sheet in vacuum has normal emissivity

$$e_0(y)=\frac{4y}{(2+y)^2},\qquad y=\frac{Z_0}{R_s},$$

where $R_s$ is its sheet resistance and $Z_0=\sqrt{\mu_0/\varepsilon_0}$. Its derivative is $4(2-y)/(2+y)^3$, so the maximum is $1/2$ at $y=2$, that is at $R_s=Z_0/2$, or 188 ohm.

The assumption I want to drop is "free-standing". The pellicle I have in mind is a zirconium film on a nitride membrane. I treat it as a model: the metal is a sheet of zero thickness with a real, frequency-independent $R_s$, and the membrane is a uniform dielectric layer. Both are at one temperature, with vacuum on either side.

**Conventions.** Fields vary as $e^{-i\omega t}$, incidence is normal, $k=\omega/c$, and $h=Z_0H$ is the scaled magnetic field. The membrane has thickness $d$ and relative permittivity $\varepsilon=\varepsilon'+i\varepsilon''=n^2$, with $\varepsilon''\ge 0$ for absorption. By Kirchhoff's law for a reciprocal body at uniform temperature, the emissivity of a face equals the absorptance for light arriving at that face.

## Where the assumption enters

At the sheet $E$ is continuous, and the surface current $E/R_s$ makes $h$ jump:

$$h_{\rm before}-h_{\rm after}=yE .$$

With vacuum behind the sheet, only an outgoing wave exists there, so $h_{\rm after}=E$. **This is the step that uses "free-standing".** It gives $h_{\rm before}=(1+y)E$. The incident amplitude is $(E+h_{\rm before})/2$; setting it to 1 gives $E=2/(2+y)$. The absorbed fraction is $y|E|^2$, which is $e_0(y)$.

With a membrane behind the sheet, the outgoing-wave condition moves to the far side of the membrane. I therefore have to carry the fields through it.

## Fields with the membrane present

Inside the membrane Maxwell's equations read

$$\frac{dE}{dz}=ikh,\qquad \frac{dh}{dz}=ik\varepsilon E .$$

Let $t$ be the transmitted amplitude, $\delta=kd$ and $\varphi=n\delta$.

**Light arriving on the metal face (M).** At the exit $E=h=t$. Going back a distance $d$ gives, just behind the metal,

$$E=t\left(\cos\varphi-\frac{i}{n}\sin\varphi\right),\qquad h=t\left(\cos\varphi-in\sin\varphi\right).$$

Adding the jump $yE$ and setting the incident amplitude to 1 yields

$$\frac{2}{t}=(2+y)\cos\varphi-i\left(\frac{1+y}{n}+n\right)\sin\varphi .$$

**Light arriving on the nitride face (N).** The metal is now at the exit, so the fields at the back of the membrane are $E=t$ and $h=(1+y)t$. Carrying them to the front gives the same expression for $2/t$.

The reflected amplitude is the total field at the entrance minus 1:

$$r_M=t\left(\cos\varphi-\frac{i}{n}\sin\varphi\right)-1,\qquad r_N=t\left(\cos\varphi-\frac{i(1+y)}{n}\sin\varphi\right)-1 .$$

The absorptance of either face is $A=1-|r|^2-|t|^2$. Up to here nothing has been expanded in $\delta$.

## Expansion in the membrane thickness

I hold $\varepsilon$ fixed, let $\delta$ be small, and define

$$g=\varepsilon''\delta,\qquad b=(\varepsilon'-1)\delta .$$

Through second order,

$$\frac{2}{t}=(2+y)-i\delta(1+y+\varepsilon)-\tfrac12(2+y)\varepsilon\delta^2 .$$

Squaring the modulus and collecting terms, I get

$$\frac{4}{|t|^2}=(2+y+g)^2+b^2-y(2+y)\,b\delta .$$

For the absorbed power I add up the dissipation. The metal takes $y|E|^2$ with $E$ at the metal, and the membrane takes $k\varepsilon''\int|E|^2dz$. For both directions $|E|^2=|t|^2[1+O(\delta^2)]$ inside the membrane, so its share is $g|t|^2+O(\delta^3)$. At the metal, $|E|^2=|t|^2(1-b\delta)$ for face M and $|E|^2=|t|^2$ for face N. Hence

$$A_M=|t|^2\,(y+g-y\,b\delta),\qquad A_N=|t|^2\,(y+g),$$

both through second order.

The pellicle radiates from both faces, so the quantity I need for its total normal emission is the mean $\bar A=(A_M+A_N)/2$.

### Away from the optimum: a first-order effect

Keeping the terms linear in $\delta$,

$$\bar A=\frac{4y}{(2+y)^2}\left[1+\frac{2-y}{y(2+y)}\,\varepsilon''\delta\right].$$

The real part $\varepsilon'$ has dropped out at this order. A lossy membrane raises the emissivity of a film with $y<2$ and lowers that of a film with $y>2$. This is what an extra conductance $g$ in parallel with the metal does.

At $y=2$ the linear term vanishes, so the first correction to the half-emissivity is of second order.

### Near the optimum: the second-order effect

I put $y=2+v$ with $v$ of order $\delta$. Through second order,

$$2\bar A=\frac{1+\frac12(v+g)-\frac12 b\delta}{1+\frac12(v+g)-\frac12 b\delta+\frac1{16}\left[(v+g)^2+b^2\right]} .$$

Numerator and denominator differ only by the last bracket, so

$$\boxed{\;\bar A=\frac12\left[1-\frac{(v+g)^2+b^2}{16}\right]\;}$$

For a film left at $R_s=Z_0/2$, $v=0$ and the fractional loss of emissivity is $|\varepsilon-1|^2\delta^2/16$.

If I retune the metal at a single frequency, the best choice is $v=-g$. This means

$$R_s=\frac{Z_0}{2}\left(1+\frac{\varepsilon''\delta}{2}\right)$$

to first order. The remaining fractional loss is $b^2/16$. Retuning removes the part due to absorption in the membrane and leaves the part due to its polarizability.

### The two faces separately

At $y=2$ the leading difference is

$$A_N-A_M=\tfrac12(\varepsilon'-1)\delta^2 .$$

For $\varepsilon'>1$ the nitride face is the better emitter. Combining this with the mean,

$$A_N=\frac12+\delta^2\left[\frac{\varepsilon'-1}{4}-\frac{|\varepsilon-1|^2}{32}\right].$$

This exceeds $1/2$ when $|\varepsilon-1|^2<8(\varepsilon'-1)$. The value $1/2$ is therefore no ceiling for one face of a coated membrane. The face difference cancels in $\bar A$, which is why I judge the optimum by the mean.

## Thermal average

The pellicle emits a spectrum, so I average over the Planck weight $x^3/(e^x-1)$ with $x=\hbar\omega/k_BT$. I take $\varepsilon$ as constant over that spectrum. Then

$$\delta=\theta x,\qquad \theta=\frac{k_BTd}{\hbar c},$$

and the two moments I need are

$$\langle x\rangle=\frac{4\zeta(5)}{\zeta(4)},\qquad \langle x^2\rangle=\frac{40\pi^2}{21}.$$

For a film kept at $Z_0/2$ the fractional loss is

$$\Lambda_0=\frac{|\varepsilon-1|^2}{16}\,\theta^2\langle x^2\rangle .$$

One value of $v$ must now serve all frequencies. Averaging the boxed formula and maximizing over $v$ gives $v=-\varepsilon''\theta\langle x\rangle$, so

$$R_s^*=\frac{Z_0}{2}\left(1+\frac{\varepsilon''\theta\langle x\rangle}{2}\right),\qquad
\Lambda_*=\Lambda_0-\frac{(\varepsilon''\theta\langle x\rangle)^2}{16}.$$

## Size in the pellicle model

I take a membrane of 40 nm at 800 K, with an assumed permittivity $\varepsilon'=$ 4 and $\varepsilon''=$ 2. The numbers below belong to this model.

The expansion parameter is $\theta=$ 0.0140, and the root-mean-square phase thickness $\theta\sqrt{\langle x^2\rangle}$ is 0.0606. As a check on the truncation I also average the unexpanded $1-|r|^2-|t|^2$ numerically, over both faces.

| Metal film | Sheet resistance (ohm) | Loss, second order (percent) | Loss, unexpanded (percent) |
|---|---|---|---|
| kept at $Z_0/2$ | 188 | 0.298 | 0.236 |
| retuned, $y=2-\varepsilon''\theta\langle x\rangle$ | 199 | 0.227 | 0.196 |

"Loss" is the fractional drop of the two-face mean below $1/2$. For the film kept at $Z_0/2$ the unexpanded mean emissivity is 0.4988. The unexpanded loss is smaller than the second-order one, so in this case the boxed formula errs on the pessimistic side.

The thermally averaged difference between the nitride and metal faces is 0.00551 in emissivity, from the second-order formula.

The target resistance is more sensitive than the emissivity. To first order it rises by 5.36 percent. If the metal's resistivity does not depend on thickness, $y$ is proportional to thickness, and the retuned film is thinner by the same 5.36 percent. With a fixed EUV absorption coefficient, the metal's EUV optical depth falls by that fraction too.

## What I conclude

Dropping "free-standing" changes the optimum in two different orders. The best sheet resistance shifts at first order in $\delta$, through $\varepsilon''$. The emissivity at the old optimum falls at second order, by the fraction $|\varepsilon-1|^2\delta^2/16$. In this model I can keep $R_s=Z_0/2$ at a cost of 0.236 percent of the emissivity. Retuning for the membrane's absorption lowers that cost to 0.196 percent and uses less metal.